# Dielectric mixing fractions for hybrid functionals across the Si/SiO2 interface: a program that tests the result

```python
"""
Result under test: matching the tail of screened exchange gives the Fock
fraction alpha = 1/eps_inf of a global hybrid. For Si and SiO2 the fractions
differ so much that no common alpha gives both gaps within a set tolerance.
Symbols: eps = electronic dielectric constant, W = screened interaction,
k = Thomas-Fermi wavevector, mu = screening decay constant,
slope = d(gap)/d(alpha), R = pair distance, depth = distance to interface.
Lengths are in nm (Angstrom for the molecules) and energies in eV.
A "pair fraction" is R*W(R), the ratio
of screened to bare interaction. Solid gaps and slopes are rough inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from scipy.special import j0, spherical_jn
from pyscf import gto, dft

BOHR = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE = const.physical_constants["Hartree energy in eV"][0]
names = ["Si", "SiO2"]
eps = np.array([11.9, 2.2])
gap0 = np.array([0.6, 5.8])
slope = np.array([4.8, 10.0])
tolerance = 0.2
alpha = 1 / eps

# ---------- screened interaction in each bulk ----------
lattice_si = 0.543
density_ox, molar_mass_ox = 2.2, 60.08      # g/cm3, g/mol
n_val = np.array([32 / lattice_si**3,
                  16 * density_ox / molar_mass_ox * const.N_A * 1e-21])
k_fermi = (3 * np.pi**2 * n_val) ** (1 / 3)
k_tf = np.sqrt(4 * k_fermi / (np.pi * BOHR))
mu = k_tf * np.sqrt(eps / (eps - 1))
bond = np.array([0.235, 0.16])


def bulk_fraction(r, i):
    return alpha[i] + (1 - alpha[i]) * np.exp(-mu[i] * r)


def eps_q(q, i):
    return 1 + 1 / (1 / (eps[i] - 1) + (q / k_tf[i]) ** 2)


q_grid = np.linspace(0, 6000, 600001)
for i in range(2):
    for r in (0.05, 0.2, 0.8):
        kernel = r * np.sinc(q_grid * r / np.pi) * (1 - 1 / eps_q(q_grid, i))
        numeric = 1 - 2 / np.pi * simpson(kernel, x=q_grid)
        assert abs(numeric - bulk_fraction(r, i)) < 1e-5

coulomb_hole = -0.5 * (1 - alpha) * mu * BOHR * HARTREE
for i in range(2):
    integral = quad(lambda x: 1 / eps_q(x * k_tf[i], i) - 1, 0, np.inf)[0]
    numeric = 0.5 * 2 / np.pi * integral * k_tf[i] * BOHR * HARTREE
    assert abs(numeric - coulomb_hole[i]) < 1e-5

# ---------- pair fractions at a planar interface, Si at z < 0 ----------
half_width, step = 1.5, 0.001
n_nodes = int(round(2 * half_width / step)) + 1
z_mid = -half_width + step * (np.arange(n_nodes - 1) + 0.5)
abrupt = np.where(z_mid < 0, eps[0], eps[1])
grade_length = 0.15
graded = eps[0] + (eps[1] - eps[0]) * (1 + np.tanh(z_mid / grade_length)) / 2
nodes, weights = np.polynomial.legendre.leggauss(64)


def poisson_fraction(profile, z1, z2, rho):
    """Finite differences in z, Fourier-Bessel integral in the plane."""
    dz = abs(z2 - z1)
    i1 = int(round((z1 + half_width) / step))
    i2 = int(round((z2 + half_width) / step))
    total = 0.0
    for t, w in zip(15 * (nodes + 1), 15 * weights):
        q = t / dz
        band = np.zeros((3, n_nodes))
        band[0, 1:] = -profile / step
        band[2, :-1] = -profile / step
        cell = profile * (1 / step + step * q**2 / 2)
        band[1, :-1] += cell
        band[1, 1:] += cell
        band[1, 0] += profile[0] * q
        band[1, -1] += profile[-1] * q
        source = np.zeros(n_nodes)
        source[i1] = 4 * np.pi
        phi = solve_banded((1, 1), band, source)[i2]
        total += w / dz * q * phi * j0(q * rho) / (2 * np.pi)
    return total * np.hypot(dz, rho)


def image_fraction(z1, z2, rho):
    if z1 * z2 < 0:
        return 2 / eps.sum()
    own, other = (eps[0], eps[1]) if z1 < 0 else (eps[1], eps[0])
    ratio = np.hypot(z1 - z2, rho) / np.hypot(z1 + z2, rho)
    return (1 + (own - other) / (own + other) * ratio) / own


pairs = [(-0.3, 0.3, 0.4), (-0.3, -0.8, 0.4), (0.2, 0.7, 0.4)]
fd_values = [poisson_fraction(abrupt, *p) for p in pairs]
image_values = [image_fraction(*p) for p in pairs]
assert np.allclose(fd_values, image_values, rtol=2e-3, atol=0)
graded_cross = poisson_fraction(graded, *pairs[0])

# ---------- one fraction for two gaps ----------


def gaps(a):
    return gap0 + slope * a


target = gaps(alpha)


def least_worst_error(fractions, slopes):
    return abs(fractions[1] - fractions[0]) * slopes.prod() / slopes.sum()


best = (slope * alpha).sum() / slope.sum()
best_error = least_worst_error(alpha, slope)
search = minimize_scalar(lambda a: np.max(np.abs(gaps(a) - target)),
                         bounds=(0, 1), method="bounded",
                         options={"xatol": 1e-9})
assert abs(search.x - best) < 1e-5 and abs(search.fun - best_error) < 1e-4
low, high = alpha - tolerance / slope, alpha + tolerance / slope
scan = np.linspace(0, 1, 100001)
errors = np.abs(gap0[:, None] + slope[:, None] * scan - target[:, None])
assert not np.any(np.all(errors <= tolerance, axis=0))
assert high[0] < low[1]
offset_alpha = (slope[1] * alpha[1] - slope[0] * alpha[0]) / (slope[1] - slope[0])
assert abs(np.diff(gaps(offset_alpha))[0] - np.diff(target)[0]) < 1e-10
assert offset_alpha > alpha.max()

# ---------- near-linearity of self-consistent hybrid gaps ----------
tetra = np.array([[1, 1, 1], [-1, -1, 1], [-1, 1, -1], [1, -1, -1]]) / np.sqrt(3)
silane = [("Si", (0, 0, 0))] + [("H", tuple(1.48 * u)) for u in tetra]
silicic = [("Si", (0, 0, 0))]
angle = np.deg2rad(115)
for u in tetra:
    side = np.cross(u, [0, 0, 1])
    side /= np.linalg.norm(side)
    oxygen = 1.63 * u
    hydrogen = oxygen + 0.96 * (-np.cos(angle) * u + np.sin(angle) * side)
    silicic += [("O", tuple(oxygen)), ("H", tuple(hydrogen))]


def molecular_gaps(atoms, fractions):
    mol = gto.M(atom=atoms, basis="6-31g", unit="Angstrom", verbose=0)
    result, dm = [], None
    for a in fractions:
        mf = dft.RKS(mol)
        mf.chkfile = None
        mf.xc = f"{a:.8f}*HF+{1 - a:.8f}*PBE,PBE"
        mf.grids.level = 1
        mf.conv_tol = 1e-8
        mf.kernel(dm0=dm)
        assert mf.converged
        dm = mf.make_rdm1()
        occupied = mol.nelectron // 2
        result.append((mf.mo_energy[occupied] - mf.mo_energy[occupied - 1]) * HARTREE)
    return np.array(result)


three = [alpha[0], alpha.mean(), alpha[1]]
molecules = []
for label, atoms in (("SiH4", silane), ("Si(OH)4", silicic)):
    g = molecular_gaps(atoms, three)
    rise = g[2] - g[0]
    bend = g[1] - (g[0] + g[2]) / 2
    assert rise > 0 and abs(bend) < 0.05 * rise
    molecules.append((label, g, rise / (alpha[1] - alpha[0]), bend))

# ---------- size of neglected effects ----------


def hole_weight(x):
    return spherical_jn(1, x) ** 2 / x


x_grid = np.linspace(1e-6, 200, 400001)
norm = simpson(hole_weight(x_grid), x=x_grid)
assert abs(norm - 0.25) < 1e-4
hole_alpha = np.array([
    simpson(hole_weight(x_grid) * bulk_fraction(x_grid / k_fermi[i], i),
            x=x_grid) / norm for i in range(2)])
phonon = np.array([0.1, 0.5])
phonon_shift = phonon / slope
hole_error = least_worst_error(hole_alpha, slope)
phonon_error = least_worst_error(alpha - phonon_shift, slope)
weak_error = least_worst_error(alpha, 0.7 * slope)
combined = least_worst_error(hole_alpha - phonon_shift, 0.7 * slope)
assert min(hole_error, phonon_error, weak_error, combined) > tolerance
eps_static_ox = 3.9

# ---------- output ----------
for i, name in enumerate(names):
    print(f"{name}: eps {eps[i]:.1f}, alpha = 1/eps {alpha[i]:.4f}")
    print(f"  rough input: semilocal gap {gap0[i]:.1f} eV, slope {slope[i]:.1f} eV")
    print(f"  gap at own alpha {target[i]:.3f} eV")
    print(f"  alpha window for {tolerance:.1f} eV: {low[i]:.4f} to {high[i]:.4f}")
    print(f"  valence density {n_val[i]:.1f} nm^-3, k_F {k_fermi[i]:.2f} nm^-1")
    print(f"  k_TF {k_tf[i]:.2f} nm^-1, mu {mu[i]:.2f} nm^-1")
    print(f"  pair fraction at bond {bond[i]:.3f} nm: {bulk_fraction(bond[i], i):.4f}")
    print(f"  Coulomb-hole shift {coulomb_hole[i]:.2f} eV")
print(f"difference of fractions {alpha[1] - alpha[0]:.4f}")
print(f"largest difference allowed by tolerance {tolerance * (1 / slope).sum():.4f}")
for label, a in (("alpha of Si", alpha[0]), ("alpha of SiO2", alpha[1]),
                 ("alpha 0.25", 0.25), ("best compromise", best)):
    g, e = gaps(a), gaps(a) - target
    print(f"{label} ({a:.4f}): gaps Si {g[0]:.3f}, SiO2 {g[1]:.3f} eV")
    print(f"  errors Si {e[0]:+.3f}, SiO2 {e[1]:+.3f} eV")
print(f"least possible worst error {best_error:.3f} eV")
print(f"sum of band offsets, own alphas {target[1] - target[0]:.3f} eV")
print(f"single alpha giving that sum {offset_alpha:.4f}")
print(f"  Si gap there {gaps(offset_alpha)[0]:.3f} eV, SiO2 {gaps(offset_alpha)[1]:.3f} eV")
print(f"pair fraction across abrupt interface {image_values[0]:.4f}")
for p, f, m in zip(pairs, fd_values, image_values):
    print(f"  z {p[0]:.1f}, {p[1]:.1f}, rho {p[2]:.1f} nm: Poisson {f:.4f}, image {m:.4f}")
for sign, name in ((-1, "Si"), (1, "SiO2")):
    near, far = image_fraction(sign, sign, 0.5), image_fraction(sign, sign, 20)
    print(f"{name}, depth 1 nm: R 0.5 nm {near:.4f}, R 20 nm {far:.4f}")
print(f"graded interface (tanh length {grade_length:.2f} nm), first pair {graded_cross:.4f}")
for label, g, s, b in molecules:
    print(f"{label} gaps at alpha Si, mean, SiO2: {g[0]:.3f}, {g[1]:.3f}, {g[2]:.3f} eV")
    print(f"  slope {s:.2f} eV, midpoint deviation from line {b:+.4f} eV")
print(f"hole-averaged fractions: Si {hole_alpha[0]:.3f}, SiO2 {hole_alpha[1]:.3f}")
print(f"  least worst error with them {hole_error:.3f} eV")
print(f"rough phonon gap reduction: Si {phonon[0]:.1f}, SiO2 {phonon[1]:.1f} eV")
print(f"  shift of alpha: Si {-phonon_shift[0]:.3f}, SiO2 {-phonon_shift[1]:.3f}")
print(f"  least worst error with it {phonon_error:.3f} eV")
print(f"least worst error, slopes 30% smaller {weak_error:.3f} eV")
print(f"least worst error, these three combined, alpha shifts kept as above {combined:.3f} eV")
print(f"SiO2 static eps {eps_static_ox:.1f} would give alpha {1 / eps_static_ox:.4f}")
print("tests ok")
```

Running it gives:

```
Si: eps 11.9, alpha = 1/eps 0.0840
  rough input: semilocal gap 0.6 eV, slope 4.8 eV
  gap at own alpha 1.003 eV
  alpha window for 0.2 eV: 0.0424 to 0.1257
  valence density 199.9 nm^-3, k_F 18.09 nm^-1
  k_TF 20.86 nm^-1, mu 21.80 nm^-1
  pair fraction at bond 0.235 nm: 0.0895
  Coulomb-hole shift -14.38 eV
SiO2: eps 2.2, alpha = 1/eps 0.4545
  rough input: semilocal gap 5.8 eV, slope 10.0 eV
  gap at own alpha 10.345 eV
  alpha window for 0.2 eV: 0.4345 to 0.4745
  valence density 352.8 nm^-3, k_F 21.86 nm^-1
  k_TF 22.93 nm^-1, mu 31.05 nm^-1
  pair fraction at bond 0.160 nm: 0.4583
  Coulomb-hole shift -12.20 eV
difference of fractions 0.3705
largest difference allowed by tolerance 0.0617
alpha of Si (0.0840): gaps Si 1.003, SiO2 6.640 eV
  errors Si +0.000, SiO2 -3.705 eV
alpha of SiO2 (0.4545): gaps Si 2.782, SiO2 10.345 eV
  errors Si +1.778, SiO2 +0.000 eV
alpha 0.25 (0.2500): gaps Si 1.800, SiO2 8.300 eV
  errors Si +0.797, SiO2 -2.045 eV
best compromise (0.3344): gaps Si 2.205, SiO2 9.144 eV
  errors Si +1.202, SiO2 -1.202 eV
least possible worst error 1.202 eV
sum of band offsets, own alphas 9.342 eV
single alpha giving that sum 0.7966
  Si gap there 4.423 eV, SiO2 13.766 eV
pair fraction across abrupt interface 0.1418
  z -0.3, 0.3, rho 0.4 nm: Poisson 0.1418, image 0.1418
  z -0.3, -0.8, rho 0.4 nm: Poisson 0.1157, image 0.1157
  z 0.2, 0.7, rho 0.4 nm: Poisson 0.2512, image 0.2512
Si, depth 1 nm: R 0.5 nm 0.0981, R 20 nm 0.1416
SiO2, depth 1 nm: R 0.5 nm 0.3787, R 20 nm 0.1434
graded interface (tanh length 0.15 nm), first pair 0.1520
SiH4 gaps at alpha Si, mean, SiO2: 10.341, 11.915, 13.481 eV
  slope 8.48 eV, midpoint deviation from line +0.0032 eV
Si(OH)4 gaps at alpha Si, mean, SiO2: 7.722, 9.885, 12.068 eV
  slope 11.73 eV, midpoint deviation from line -0.0097 eV
hole-averaged fractions: Si 0.251, SiO2 0.534
  least worst error with them 0.919 eV
rough phonon gap reduction: Si 0.1, SiO2 0.5 eV
  shift of alpha: Si -0.021, SiO2 -0.050
  least worst error with it 1.107 eV
least worst error, slopes 30% smaller 0.841 eV
least worst error, these three combined, alpha shifts kept as above 0.577 eV
SiO2 static eps 3.9 would give alpha 0.2564
tests ok
```
